# Seaton's theorem: from bound levels to the scattering phase

An electron near a positive centre with a short-range core has a series of bound levels and a continuum. The core displaces the levels by a quantum defect $\mu$ and the continuum waves by a phase shift $\delta$. Seaton's theorem states that $\delta=\pi\mu$ at the ionization threshold. For a donor, the levels below the band edge therefore fix the phase with which a slow electron scatters from the ionized centre.

## Model and conventions

An electron of mass $m$ moves around a fixed centre of charge $Z_ce>0$ in a medium of relative permittivity $\kappa$. The centre may be an ionized donor in an isotropic parabolic band, or an ion such as Na⁺ in vacuum ($\kappa=1$, $m=m_e$). Lengths and energies are measured in the units

$$a_*=\frac{4\pi\epsilon_0\kappa\hbar^2}{mZ_ce^2},\qquad E_*=\frac{\hbar^2}{2ma_*^2}.$$

We treat the s wave, with wave function $u(r)/r$ and energy $\varepsilon$ counted from threshold:

$$u''+\left[\varepsilon+\frac2r-U(r)\right]u=0,\qquad u(0)=0. \tag{1}$$

The core potential $U$ is real and independent of energy, $rU$ is bounded, and $U=0$ for $r>r_c$. The core acts on the outer region through the logarithmic derivative $L(\varepsilon)=u'(r_c)/u(r_c)$.

The **quantum defect** $\mu_n$ is defined by the bound levels,

$$\varepsilon_n=-\frac1{\nu_n^2},\qquad \nu_n=n-\mu_n,$$

where the integer $n$ rises by one from level to level. The **phase shift** is defined at $\varepsilon=k^2>0$ by the behaviour at large $r$,

$$u\propto\sin(\Phi+\delta),\qquad \Phi=kr+\frac{\ln 2kr}{k}+\arg\Gamma\!\left(1-\frac ik\right).$$

Here $\Phi$ is the phase of the pure Coulomb wave, so $\delta$ measures the effect of the core. The theorem to be proved is

$$\lim_{k\to0}\delta(k)=\pi\lim_{n\to\infty}\mu_n\pmod\pi. \tag{2}$$

Both derivations use a standard property of Eq. (1). With the normalization $u'(0)=1$, the values of $u$ and $u'$ at any fixed radius are entire functions of $\varepsilon$, that is, analytic at every finite energy.

## Derivation 1: continuation of a short-range parameter

### A basis that is analytic in energy

Let $\Lambda=\ln 2r+2\gamma-1$, with $\gamma$ Euler's constant. For $U=0$ the differential equation has the two solutions

$$f=\sum_{j\ge1}\alpha_jr^j,\qquad g=-2\Lambda f+\sum_{j\ge0}\beta_jr^j.$$

We choose $\alpha_0=0$, $\alpha_1=1$, $\beta_0=1$ and $\beta_1=0$. Substitution gives, for $j\ge2$,

$$j(j-1)\alpha_j=-2\alpha_{j-1}-\varepsilon\alpha_{j-2},$$

$$j(j-1)\beta_j=-2\beta_{j-1}-\varepsilon\beta_{j-2}+2(2j-1)\alpha_j.$$

The coefficients are polynomials in $\varepsilon$, and the factor $j(j-1)$ makes both series converge uniformly for bounded $r$ and $\varepsilon$. Hence $f$ and $g$ are entire in $\varepsilon$.

Outside the core write $u\propto g+2Kf$. Matching at $r_c$ gives

$$K(\varepsilon)=-\frac12\,\frac{g'-Lg}{f'-Lf}\bigg|_{r_c}. \tag{3}$$

The short-range parameter $K$ is a ratio of entire functions, so it is one analytic function on both sides of threshold, apart from poles. It can be read off by extending the outer solution to small $r$, where

$$g+2Kf=1-2r\Lambda+2Kr+O(r^2\ln r). \tag{4}$$

### Below threshold

At $\varepsilon=-1/\nu^2$ the decaying Coulomb solution is the Whittaker function $W_{\nu,1/2}(2r/\nu)$. With $\psi$ the digamma function, its standard expansion is

$$\Gamma(1-\nu)\,W_{\nu,1/2}=1-2r\Lambda-2r\left[\psi(1-\nu)+\frac1{2\nu}-\ln\nu\right]+O(r^2\ln r).$$

At a bound level the outer solution is this function, so by Eq. (4) the square bracket equals $-K$. The reflection formula gives $\psi(1-\nu)=\psi(\nu)+\pi\cot\pi\nu$, and $\cot\pi\nu_n=-\cot\pi\mu_n$. Therefore

$$\pi\cot\pi\mu_n=K(\varepsilon_n)+h(\varepsilon_n),\qquad h=\psi(\nu)+\frac1{2\nu}-\ln\nu\quad(\varepsilon<0). \tag{5}$$

### Above threshold

The regular and irregular Coulomb functions behave as $F\to\sin\Phi$ and $G\to\cos\Phi$ at large $r$, so outside the core $u\propto G+F\cot\delta$. Their standard forms at small $r$ are

$$F=Ckf,\qquad C^2=\frac{2\pi/k}{1-e^{-2\pi/k}},$$

$$CG=1-2r\Lambda-2r\left[\operatorname{Re}\psi(1+i/k)+\ln k\right]+O(r^2\ln r).$$

Comparing $C(G+F\cot\delta)$ with Eq. (4) shows that $K$ equals $\tfrac12C^2k\cot\delta$ minus the square bracket. Thus

$$\frac{\pi\cot\delta}{1-e^{-2\pi/k}}=K(\varepsilon)+h(\varepsilon),\qquad h=\operatorname{Re}\psi(1+i/k)+\ln k\quad(\varepsilon>0). \tag{6}$$

### Joining the two sides

Stirling's series reads $\psi(z)\sim\ln z-1/(2z)-1/(12z^2)+1/(120z^4)-\dots$. We apply it at $z=\nu$ below threshold and at $z=i/k$ above, using $\operatorname{Re}\psi(1+i/k)=\operatorname{Re}\psi(i/k)$. In both cases $1/z^2=-\varepsilon$, so the two branches of $h$ have the same asymptotic series:

$$h\sim\frac{\varepsilon}{12}+\frac{\varepsilon^2}{120}+\frac{\varepsilon^3}{252}+\dots$$

We now define a quantum defect on both sides of threshold by

$$\pi\cot\pi\mu(\varepsilon)=K(\varepsilon)+h(\varepsilon). \tag{7}$$

This function passes smoothly through $\varepsilon=0$ and, by Eq. (5), takes the values $\mu_n$ at the levels, modulo 1. Equation (6) becomes

$$\boxed{\cot\delta(k)=\left(1-e^{-2\pi/k}\right)\cot\pi\mu(k^2)} \tag{8}$$

As $k\to0$ the exponential vanishes, and as $n\to\infty$ we have $\mu_n\to\mu(0)$. This proves Eq. (2). If $K$ is infinite at threshold, both cotangents diverge and Eq. (2) holds with both sides zero modulo $\pi$.

With $\xi=e^{-2\pi/k}$ and $t=\tan\pi\mu$, the subtraction formula for the tangent turns Eq. (8) into

$$\tan(\delta-\pi\mu)=\frac{\xi t}{1-\xi+t^2}.$$

The difference between $\delta$ and $\pi\mu$ therefore vanishes faster than any power of $k$.

## Derivation 2: phase accumulation in the Coulomb tail

### The semiclassical wave and its error

Define the local Coulomb wave number and its integral,

$$p=\sqrt{\varepsilon+\frac2r},\qquad S(r)=\int_0^rp\,dr'.$$

Choose a radius $R>r_c$. Beyond it, the Liouville–Green (WKB) form of the solution is

$$u\propto p^{-1/2}\sin(S+\varphi), \tag{9}$$

where $\varphi(\varepsilon,R)$ is fixed by the value and slope of $u$ at $R$. These are continuous in $\varepsilon$, so at fixed $R$ the phase $\varphi$ is continuous through threshold.

By the Liouville–Green error theorem, the error of Eq. (9) on an interval without turning points is of order $\int|w|\,dr$, where

$$w=p^{-1/2}\left(p^{-1/2}\right)''=\frac1{p^3r^3}\left(\frac5{4p^2r}-1\right).$$

Wherever $p^2r\ge1$, we have $|w|\le r^{-3/2}$, and the integral from $R$ outward is at most $2/\sqrt R$. This condition holds at all $r$ for $\varepsilon\ge0$, and at $r\le\nu^2$ for $\varepsilon<0$. In these regions the phase error is $O(R^{-1/2})$, uniformly in energy.

### The phase at threshold

At $\varepsilon=0$ we have $S=\sqrt{8r}$, and the outer solution is a combination of Bessel functions:

$$u\propto\sqrt r\left[\cos\theta\,J_1(\sqrt{8r})-\sin\theta\,Y_1(\sqrt{8r})\right].$$

Since $[\sqrt r\,J_1(\sqrt{8r})]'=\sqrt2\,J_0(\sqrt{8r})$, and likewise for $Y_1$, matching to the core gives

$$\tan\theta=\frac{\sqrt2\,J_0-L(0)\sqrt{r_c}\,J_1}{\sqrt2\,Y_0-L(0)\sqrt{r_c}\,Y_1}, \tag{10}$$

with all arguments equal to $\sqrt{8r_c}$. At large $r$ the solution tends to a multiple of $r^{1/4}\sin(\sqrt{8r}-\pi/4+\theta)$. Comparison with Eq. (9) yields

$$\lim_{R\to\infty}\varphi(0,R)=\theta-\frac\pi4. \tag{11}$$

For the pure Coulomb problem, $u(0)=0$ excludes $Y_1$, so $\theta=0$.

### Bound levels

Take $\nu^2>R$ and set $x=r/\nu^2$. The outer equation becomes

$$\frac{d^2u}{dx^2}+\nu^2\left(\frac2x-1\right)u=0.$$

It has the large parameter $\nu$ and a simple turning point at $x=2$. The Airy connection formula gives the decaying solution at $x=1$ and its neighbourhood, with a phase error $O(1/\nu)$, as

$$u\propto p^{-1/2}\sin\left(\int_r^{2\nu^2}p\,dr'+\frac\pi4\right).$$

The integral over the whole allowed region is

$$S(2\nu^2)=\nu\int_0^2\sqrt{\frac2x-1}\,dx=\pi\nu,$$

so the argument of the sine is $\pi\nu+\pi/4-S$. This wave is proportional to Eq. (9) when the two arguments add up to a multiple of $\pi$, that is, when $\pi\nu+\pi/4+\varphi\equiv0$ modulo $\pi$. With $\nu=n-\mu_n$,

$$\pi\mu_n=\varphi(\varepsilon_n,R)+\frac\pi4+O(R^{-1/2})+O(1/\nu_n)\pmod\pi.$$

Let $n\to\infty$ at fixed $R$, and then $R\to\infty$. Equation (11) gives $\pi\mu_n\to\theta$.

### Continuum

For $\varepsilon>0$ there is no turning point, and Eq. (9) holds out to infinity. The waves with and without the core contain the same $S(r)$, which cancels in their phase difference. With $\varphi_C$ the value of $\varphi$ for $U=0$,

$$\delta(k)=\varphi(k^2,R)-\varphi_C(k^2,R)+O(R^{-1/2})\pmod\pi.$$

Let $k\to0$ at fixed $R$, and then $R\to\infty$. Equation (11) gives $\delta\to(\theta-\pi/4)+\pi/4=\theta$. Both $\delta$ and $\pi\mu_n$ tend to the same angle $\theta$, which proves Eq. (2) again.

## A model donor

Take a singly charged donor with these assumed parameters: a mass of 0.3 $m_e$, a relative permittivity of 12, and a core of radius 0.5 nm. Inside the core the total potential energy is the constant $-V_0$, with an assumed depth $V_0$ of 1 eV. All values below belong to this model.

The unit $a_*$ is 2.12 nm and the unit $E_*$ is 28.3 meV. Inside the core $u\propto\sin qr$ with $q^2=\varepsilon+V_0/E_*$, so $L=q\cot qr_c$. Solving Eq. (5) with Eq. (3) gives the levels.

| $n$ | Binding energy (meV) | $\mu_n$ |
|---|---|---|
| 1 | 47.58 | 0.22816 |
| 2 | 8.909 | 0.21633 |
| 3 | 3.654 | 0.21473 |
| 10 | 0.2960 | 0.21372 |

At threshold, Eq. (7) of the first route gives a defect $\mu(0)$ of 0.21363. Equation (10) of the second route gives 0.21363 for $\theta/\pi$, so the threshold phase shift is 0.6711 rad.

To predict scattering from two levels, insert $\mu_2$ and $\mu_3$ in Eq. (5) to obtain two values of $K$. Extend the straight line through them to $\varepsilon=k^2$ and apply Eq. (6). The next table compares this prediction with $\pi\mu$ from Eq. (7) and with direct matching, $\tan\delta=-(F'-LF)/(G'-LG)$ at $r_c$. Angles are in radians.

| $k$ | Energy (meV) | $\pi\mu(k^2)$ | $\delta$, direct | $\delta$, from two levels |
|---|---|---|---|---|
| 0.25 | 1.77 | 0.6694 | 0.6694 | 0.6694 |
| 0.5 | 7.09 | 0.6644 | 0.6644 | 0.6644 |
| 1 | 28.3 | 0.6436 | 0.6445 | 0.6447 |
| 2 | 113 | 0.5723 | 0.5925 | 0.5939 |

The two levels reproduce the direct phase shift to within 1 percent at all four energies. In the last row $\delta$ exceeds $\pi\mu$ by 0.020 rad, as the exponential factor in Eq. (8) requires.

## What each route assumes

**Both routes** assume one electron in a single s-wave channel, a real core potential of finite range, and an attractive Coulomb tail. Both measure $\delta$ from the Coulomb phase and determine it modulo $\pi$. The attraction enters the first route through the form of $C^2$, and the second through $p^2=2/r>0$ at threshold.

**The first route** uses the small-radius expansions of the Whittaker and Coulomb functions, Stirling's series, and the analyticity of $K$. The levels accumulate at $\varepsilon=0$, so by the identity theorem they determine $K$, and with it $\delta$ at every $k>0$ within the model. Equation (8) presupposes the definition (7) of $\mu$ above threshold. An asymptotic power series for $\mu$ cannot replace that definition, because $e^{-2\pi/k}$ contributes to no order of such a series.

**The second route** uses the continuity of the inner solution in energy, the zero-energy Bessel solutions, the Liouville–Green error theorem and the Airy connection formula. It needs no analytic continuation and no Coulomb functions at nonzero energy. Its errors are removed by taking the threshold limit first and $R\to\infty$ second, so it delivers the limit (2) without the finite-energy factor of Eq. (8).